**Sub-gap Franz-Keldysh absorption: Airy result and tunnelling exponent**

The program examines the electron-hole pair density at zero separation, $\rho=[\mathrm{Ai}'(\beta)^2-\beta\mathrm{Ai}(\beta)^2]/(4\pi K\ell)$, and its sub-gap exponent $4\Delta^{3/2}/(3\sqrt K\,eF)$. Here $\Delta$ is the gap minus the photon energy, $K=\hbar^2/2\mu$ contains the reduced mass, $F$ is the field, $\ell=(K/eF)^{1/3}$ and $\beta=\Delta/(eF\ell)$. It asserts agreement with a diagonalized finite-difference Hamiltonian, a complex-time propagator integral and separate imaginary-time propagation of electron and hole. Further assertions cover the powers of deficit, field and mass, the first asymptotic correction, the tunnelling integral and the zero-field density. For rough parameters in the regime of Ga2O3, with a 0.80 eV deficit and 4 MV/cm, the exponent is 6.18 and the density is $4.90\times10^{-5}$ of its zero-field value at 0.80 eV above the gap. The estimates of neglected effects show that electron-hole attraction and the thermal tail can change both the absolute strength and the slope against $1/F$ considerably. The printed attraction shift of +5.00 MV/cm refers to the derivative of $\ln\rho$ with respect to $1/F$, so it reduces the magnitude of the negative slope. This shift and the printed gains come from a first-order formula. A full solution of the relative motion with both field and attraction, which the program does not include, gives nearly the same shift for optical screening, 4.9 MV/cm. The first-order gains are too low: the full solution gives about 240 instead of 25.8 for optical screening and 5.8 instead of 3.2 for static screening.

## Program and output

```python
"""Sub-gap Franz-Keldysh absorption from electron-hole motion in a field.

Result under test: the pair density of states at zero separation,
  rho = [Ai'(b)^2 - b Ai(b)^2] / (4 pi K ell),   b = D / theta,
tends for large b to
  rho = F / (32 pi^2 K D) * exp(-4 D^(3/2) / (3 sqrt(K) F)).
Symbols (energies in eV, lengths in nm):
  K     = hbar^2 / (2 reduced mass), eV nm^2
  F     = electron charge times field, eV/nm (0.1 eV/nm is 1 MV/cm)
  D     = gap minus photon energy, eV
  ell   = (K/F)^(1/3), Airy length;  theta = F ell, Airy energy
Absorption is proportional to rho divided by the photon frequency.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal
from scipy.special import airy

K_FREE = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
HBAR_FS = const.hbar / const.e * 1e15                     # eV fs
MV_CM = 0.1                                               # V/nm


def airy_scales(K, F):
    ell = (K / F) ** (1 / 3)
    return ell, F * ell


def rho_airy(D, K, F):
    ell, theta = airy_scales(K, F)
    b = D / theta
    ai, aip, _, _ = airy(b)
    return (aip**2 - b * ai**2) / (4 * np.pi * K * ell)


def exponent(D, K, F):
    return 4 * D**1.5 / (3 * np.sqrt(K) * F)


def rho_asymptotic(D, K, F):
    return F / (32 * np.pi**2 * K * D) * np.exp(-exponent(D, K, F))


def rho_zero_field(E, K):
    return np.sqrt(E) / (4 * np.pi**2 * K**1.5)


def rho_time(D, K, F):
    """Fourier integral of the 3D propagator, on a line below the real axis."""
    depth = 2 * np.sqrt(D / K) / F
    half_width = 9 / np.sqrt(K * F**2 * depth / 4)
    x = np.linspace(-half_width, half_width, 6001)
    s = x - 1j * depth
    propagator = (4j * np.pi * K * s) ** (-1.5)
    propagator = propagator * np.exp(-1j * K * F**2 * s**3 / 12)
    integrand = np.exp(-1j * D * s) * propagator
    return float(np.sum(integrand).real * (x[1] - x[0]) / (2 * np.pi))


# Rough typical parameters in the regime of Ga2O3 at room temperature
gap, photon = 4.8, 4.0
mass_e, mass_h = 0.28, 3.0
field = 4.0                      # MV/cm
breakdown = 8.0                  # MV/cm
eps_static, eps_optical = 10.0, 3.6
tail_energy = 0.07               # eV, exponential absorption tail
phonon_energy = 0.05             # eV
mass_h_light = 0.4               # light hole direction

mu = mass_e * mass_h / (mass_e + mass_h)
K = K_FREE / mu
F = field * MV_CM
D = gap - photon
ell, theta = airy_scales(K, F)
beta = D / theta
kappa = np.sqrt(D / K)
distance = D / F
slope_energy = 2 * kappa / F     # derivative of the exponent by D, 1/eV

# Test: contact density from a diagonalized Hamiltonian in a long box
dz = 0.03
z = dz * np.arange(-5000, 401)
contact = 5000
diagonal = 2 * K / dz**2 + F * z
off = np.full(len(z) - 1, -K / dz**2)
levels, vectors = eigh_tridiagonal(
    diagonal, off, select='v', select_range=(-2.0, -0.3))
density = vectors[contact] ** 2 / dz / np.gradient(levels)
levels, density = levels[1:-1], density[1:-1]
airy_density = airy(-levels / theta)[0] ** 2 / (F * ell**2)
window = (levels > -1.2) & (levels < -0.4)
assert window.sum() > 5
err_contact = np.max(np.abs(density / airy_density - 1)[window])
assert err_contact < 0.01        # grid step and level spacing are finite
log_density = CubicSpline(levels, np.log(density))
summed = quad(lambda e: np.exp(log_density(e)), levels[0], -D,
              epsabs=0, epsrel=1e-7, limit=200)[0]
rho_box = summed / (4 * np.pi * K)
err_box = abs(rho_box / rho_airy(D, K, F) - 1)
assert err_box < 0.01

# Test: the same density from the propagator, no Airy functions
err_time = max(abs(rho_time(D, K, f * MV_CM)
                   / rho_airy(D, K, f * MV_CM) - 1)
               for f in (2.0, 4.0, 6.0))
assert err_time < 1e-6

# Test: separate electron and hole motion reduces to relative motion.
# Both start at one point and are propagated in imaginary time; their
# overlap is the Laplace transform of the Airy contact density.
steps, dx = 64, 0.05
grid = dx * np.arange(-400, 401)
dt = slope_energy / steps
separation2 = (grid[:, None] - grid[None, :]) ** 2
ends = []
for mass, sign in ((mass_e, 1), (mass_h, -1)):
    k_one = K_FREE / mass
    kernel = np.exp(-separation2 / (4 * k_one * dt))
    kernel *= dx / np.sqrt(4 * np.pi * k_one * dt)
    half = np.exp(-0.5 * dt * sign * F * grid)
    wave = np.zeros(len(grid))
    wave[400] = 1 / dx
    for _ in range(steps):
        wave = half * (kernel @ (half * wave))
    ends.append(wave)
pair_overlap = np.sum(ends[0] * ends[1]) * dx
laplace = quad(lambda t: airy(t)[0] ** 2
               * np.exp(slope_energy * theta * t),
               -15, 15, epsabs=0, epsrel=1e-8, limit=400)[0] / ell
err_pair = abs(pair_overlap / laplace - 1)
assert err_pair < 0.005          # finite time step


# Test: powers of deficit, field and mass in the exponent
def measured_slope(D_value, K_value):
    f1, f2 = 0.04, 0.05
    y1 = np.log(rho_time(D_value, K_value, f1) / f1)
    y2 = np.log(rho_time(D_value, K_value, f2) / f2)
    return -(y1 - y2) / (1 / f1 - 1 / f2)


B_measured = measured_slope(D, K)
B_formula = exponent(D, K, F) * F
assert abs(B_measured / B_formula - 1) < 2e-3
power_D = np.log(B_measured / measured_slope(D / 2, K)) / np.log(2)
assert abs(power_D - 1.5) < 0.01
power_mass = np.log(measured_slope(D, K / 2) / B_measured) / np.log(2)
assert abs(power_mass - 0.5) < 0.01

# Test: prefactor and first correction to the asymptotic form
F_weak = 0.02
b_weak = D / airy_scales(K, F_weak)[1]
correction = (rho_time(D, K, F_weak)
              / rho_asymptotic(D, K, F_weak) - 1) * b_weak**1.5
assert abs(correction + 17 / 24) < 0.03   # next order remains

# Test: exponent as the tunnelling integral of the pair
action = 2 * quad(lambda x: np.sqrt(max(D - F * x, 0) / K),
                  0, distance)[0]
assert abs(action / exponent(D, K, F) - 1) < 1e-6

# Test: zero-field density by counting plane waves in a periodic box
radius = 40
n = np.arange(-radius, radius + 1)
n2 = n[:, None, None]**2 + n[None, :, None]**2 + n[None, None, :]**2
count = np.count_nonzero(n2 < radius**2)
E_count = 1.0
side = 2 * np.pi * radius * np.sqrt(K / E_count)
expected = side**3 * quad(lambda e: rho_zero_field(e, K), 0, E_count)[0]
assert abs(count / expected - 1) < 0.005  # surface of a finite lattice
E_above = 50 * theta
limit_ratio = rho_airy(-E_above, K, F) / rho_zero_field(E_above, K)
assert abs(limit_ratio - 1) < 0.01


# Sizes of neglected effects
def coulomb_gain(eps, F_value):
    """First-order drop of the exponent, cut off at one decay length."""
    end = D / F_value
    return quad(lambda x: COULOMB / eps
                / (x * np.sqrt(K * (D - F_value * x))),
                1 / kappa, end, limit=200)[0]


def two_band_exponent(D_value):
    return 2 / F * quad(lambda u: np.sqrt((u - u**2 / (2 * gap)) / K),
                        0, D_value)[0]


def rydberg(eps):
    return (COULOMB / eps) ** 2 / (4 * K)


reference = rho_zero_field(D, K)
ratio_exact = rho_airy(D, K, F) / reference
ratio_asym = rho_asymptotic(D, K, F) / reference
tail_average = quad(lambda g: np.exp(-g / tail_energy) / tail_energy
                    * rho_airy(D - g, K, F), 0, 2.5,
                    epsabs=0, epsrel=1e-7, limit=400)[0]
tail_gain = tail_average / rho_airy(D, K, F)
f_low, f_high = 3.0, 5.0
inverse_step = 1 / f_low - 1 / f_high
log_step = np.log(rho_airy(D, K, f_low * MV_CM)
                  / rho_airy(D, K, f_high * MV_CM))
slope_plain = -log_step / inverse_step
slope_divided = -(log_step - np.log(f_low / f_high)) / inverse_step
coulomb_shift = (coulomb_gain(eps_optical, f_low * MV_CM)
                 - coulomb_gain(eps_optical, f_high * MV_CM)) / inverse_step
K_light = K_FREE * (1 / mass_e + 1 / mass_h_light)
K_heavy = K_FREE / mass_e

print(f"gap {gap:.1f} eV, photon {photon:.1f} eV, deficit {D:.2f} eV")
print(f"masses: electron {mass_e:.2f}, hole {mass_h:.1f} m_e")
print(f"reduced mass {mu:.4f} m_e")
print(f"hbar^2/(2 mu) {K:.4f} eV nm^2")
print(f"field {field:.1f} MV/cm = {F:.2f} V/nm")
print(f"Airy length {ell:.4f} nm, Airy energy {theta:.4f} eV")
print(f"beta {beta:.4f}, beta^1.5 {beta**1.5:.4f}")
print(f"tunnelling distance {distance:.3f} nm")
print(f"initial decay constant {kappa:.4f} 1/nm")
print(f"exponent {exponent(D, K, F):.4f}")
print(f"exponent times field {B_formula / MV_CM:.3f} MV/cm")
print(f"exp(-exponent) {np.exp(-exponent(D, K, F)):.4e}")
print(f"rho {rho_airy(D, K, F):.4e} 1/(eV nm^3)")
print(f"rho0 at equal energy above gap {reference:.4e} 1/(eV nm^3)")
print(f"rho/rho0: exact {ratio_exact:.4e}, asymptotic {ratio_asym:.4e}")
print(f"exact/asymptotic {ratio_exact / ratio_asym:.4f}")
print(f"first-order value of that {1 - 17 / (24 * beta**1.5):.4f}")
print("absorption ratio, with 1/frequency factor "
      f"{ratio_exact * (gap + D) / (gap - D):.4e}")
print("field MV/cm | exponent | rho/rho0 exact | asymptotic")
for f in (2.0, 3.0, 4.0, 5.0, 6.0):
    f_nm = f * MV_CM
    print(f"{f:.1f} | {exponent(D, K, f_nm):.3f} | "
          f"{rho_airy(D, K, f_nm) / reference:.3e} | "
          f"{rho_asymptotic(D, K, f_nm) / reference:.3e}")
print(f"slopes against 1/F, {f_low:.0f} to {f_high:.0f} MV/cm:")
print(f"  from ln rho {slope_plain:.3f} MV/cm")
print(f"  from ln(rho/F) {slope_divided:.3f} MV/cm")
print(f"test: contact density, largest error {err_contact:.1e}")
print(f"test: box sum error {err_box:.1e}")
print(f"test: propagator error {err_time:.1e}")
print(f"test: separate-particle error {err_pair:.1e}")
print(f"test: power of deficit {power_D:.4f}, of mass {power_mass:.4f}")
print(f"test: correction coefficient {correction:.4f}, "
      f"17/24 = {17 / 24:.4f}")
print(f"test: plane-wave count / formula {count / expected:.5f}")
print("Neglected effects")
for name, eps in (("static", eps_static), ("optical", eps_optical)):
    gain = coulomb_gain(eps, F)
    print(f"{name} eps {eps:.1f}: exciton binding {rydberg(eps):.3f} eV, "
          f"gain exp({gain:.2f}) = {np.exp(gain):.1f}")
print(f"attraction shifts slope by {coulomb_shift:+.2f} MV/cm (optical)")
print(f"imaginary round-trip time {HBAR_FS * slope_energy:.2f} fs")
print(f"phonon period {2 * np.pi * HBAR_FS / phonon_energy:.1f} fs "
      f"at {phonon_energy:.2f} eV")
print(f"local decay energy {1 / slope_energy:.4f} eV, "
      f"thermal tail energy {tail_energy:.3f} eV")
print(f"field at equal decay and tail energies {2*kappa*tail_energy/MV_CM:.2f} MV/cm")
print(f"zero-field tail exp(-D/E_U) {np.exp(-D / tail_energy):.2e}")
print(f"rho gain by tail-averaged gap {tail_gain:.2f}")
print(f"exponent change for 0.1 eV gap error {0.1 * slope_energy:.3f}")
print(f"exponent, hole mass {mass_h_light:.1f}: "
      f"{exponent(D, K_light, F):.3f}; infinite: "
      f"{exponent(D, K_heavy, F):.3f}")
print(f"two-band exponent {two_band_exponent(D):.4f}")
print(f"full-gap tunnelling exponent {two_band_exponent(gap):.1f}")
print(f"field / breakdown field ({breakdown:.0f} MV/cm) "
      f"{field / breakdown:.2f}")
print("every check passed")
```

Running it gives:

```
gap 4.8 eV, photon 4.0 eV, deficit 0.80 eV
masses: electron 0.28, hole 3.0 m_e
reduced mass 0.2561 m_e
hbar^2/(2 mu) 0.1488 eV nm^2
field 4.0 MV/cm = 0.40 V/nm
Airy length 0.7191 nm, Airy energy 0.2877 eV
beta 2.7811, beta^1.5 4.6378
tunnelling distance 2.000 nm
initial decay constant 2.3189 1/nm
exponent 6.1838
exponent times field 24.735 MV/cm
exp(-exponent) 2.0626e-03
rho 1.9350e-05 1/(eV nm^3)
rho0 at equal energy above gap 3.9483e-01 1/(eV nm^3)
rho/rho0: exact 4.9009e-05, asymptotic 5.5591e-05
exact/asymptotic 0.8816
first-order value of that 0.8473
absorption ratio, with 1/frequency factor 6.8612e-05
field MV/cm | exponent | rho/rho0 exact | asymptotic
2.0 | 12.368 | 5.353e-08 | 5.733e-08
3.0 | 8.245 | 4.810e-06 | 5.307e-06
4.0 | 6.184 | 4.901e-05 | 5.559e-05
5.0 | 4.947 | 2.056e-04 | 2.394e-04
6.0 | 4.123 | 5.494e-04 | 6.551e-04
slopes against 1/F, 3 to 5 MV/cm:
  from ln rho 28.166 MV/cm
  from ln(rho/F) 24.335 MV/cm
test: contact density, largest error 1.0e-03
test: box sum error 2.9e-04
test: propagator error 2.7e-13
test: separate-particle error 7.5e-04
test: power of deficit 1.5027, of mass 0.5002
test: correction coefficient -0.6971, 17/24 = 0.7083
test: plane-wave count / formula 0.99869
Neglected effects
static eps 10.0: exciton binding 0.035 eV, gain exp(1.17) = 3.2
optical eps 3.6: exciton binding 0.269 eV, gain exp(3.25) = 25.8
attraction shifts slope by +5.00 MV/cm (optical)
imaginary round-trip time 7.63 fs
phonon period 82.7 fs at 0.05 eV
local decay energy 0.0862 eV, thermal tail energy 0.070 eV
field at equal decay and tail energies 3.25 MV/cm
zero-field tail exp(-D/E_U) 1.09e-05
rho gain by tail-averaged gap 4.45
exponent change for 0.1 eV gap error 1.159
exponent, hole mass 0.4: 4.959; infinite: 6.466
two-band exponent 6.0268
full-gap tunnelling exponent 75.7
field / breakdown field (8 MV/cm) 0.50
every check passed
```
